# Iron Gettering in Cooling Silicon: A Conservative Scheme and Its Errors: verification in Python

```python
"""Gettering of dissolved metal by precipitation sinks during linear cooling.

Result under test: the finite-volume, backward Euler solution of
    dC/dt = D C_xx - kappa(x) D (C - S),   dP/dt = kappa(x) D (C - S)
conserves the integral of C + P, never dissolves precipitate while S falls,
and agrees with an analytic two-layer mode expansion at every cooling rate.
C: dissolved metal, P: precipitated metal, S(T): solubility (all cm^-3),
D(T): diffusivity (cm^2/s), kappa = 4 pi N r: sink strength (cm^-2).
x runs from the surface (sink-free zone) to the mirror plane at mid-wafer.
Material numbers are rough typical values for interstitial iron in silicon.
"""
import numpy as np
from scipy.constants import k as K_J, e as E_CHARGE
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

KB = K_J / E_CHARGE                      # eV/K
S_PRE, E_SOL = 8.0e25, 2.86              # cm^-3, eV (rough)
D_PRE, E_MIG = 1.0e-3, 0.66              # cm^2/s, eV (rough)
C_START = 1.0e13                         # cm^-3
T_START, T_END = 1200.0, 500.0           # K
HALF, ZONE, H = 360e-4, 40e-4, 2e-4      # cm: half wafer, clean zone, cell
N_SINK, R_SINK = 1.0e9, 20e-7            # cm^-3, cm
KAPPA = 4 * np.pi * N_SINK * R_SINK      # cm^-2
INNER = HALF - ZONE
RATES = [0.1, 0.3, 1.0, 3.0, 10.0, 30.0]  # K/s
STEP = 0.2                               # K per time step
CELLS, ZONE_CELLS = round(HALF / H), round(ZONE / H)


def solubility(temp, lowering=0.0):
    return S_PRE * np.exp(-(E_SOL - lowering) / (KB * temp))


def diffusivity(temp):
    return D_PRE * np.exp(-E_MIG / (KB * temp))


def cool(rate, start=C_START, step=STEP, lowering=0.0, threshold=1.0,
         surface_sink=False):
    """March from T_START to T_END; return profiles and diagnostics."""
    steps = round((T_START - T_END) / step)
    temps = np.linspace(T_START, T_END, steps + 1)
    limits = solubility(temps, lowering)
    thetas = diffusivity((temps[1:] + temps[:-1]) / 2) * step / rate
    sinks = np.full(CELLS, KAPPA)
    sinks[:ZONE_CELLS] = 0.0
    if surface_sink:
        sinks[0] = 1.0e3 / H**2          # pins the surface cell to S
    neighbours = np.full(CELLS, 2.0)
    neighbours[[0, -1]] = 1.0            # no flux through either end
    conc, precip = np.full(CELLS, start), np.zeros(CELLS)
    active = np.zeros(CELLS, dtype=bool)
    bands = np.zeros((3, CELLS))
    history = np.empty((steps + 1, CELLS))
    history[0] = conc
    lowest_gain, lagged = 0.0, 0.0
    for i in range(steps):
        limit, theta = limits[i + 1], thetas[i]
        active |= conc > threshold * limit
        capture = theta * sinks * active
        hop = theta / H**2
        bands[0, 1:] = -hop
        bands[2, :-1] = -hop
        bands[1] = 1 + hop * neighbours + capture
        new = solve_banded((1, 1), bands, conc + capture * limit,
                           check_finite=False)
        gain = capture * (new - limit)
        precip += gain
        lowest_gain = min(lowest_gain, gain.min())
        lagged += (capture * (conc - limit)).sum()   # faulty bookkeeping
        conc = new
        history[i + 1] = conc
    total = start * CELLS
    return dict(zone=conc[:ZONE_CELLS].mean(), inner=conc[ZONE_CELLS:].mean(),
                mean=conc.mean(), caught=precip.sum() / total,
                error=abs((conc + precip).sum() / total - 1),
                leak=(conc.sum() + lagged) / total - 1,
                lowest=lowest_gain / start, surface=precip[0] / total,
                history=history)


# Sink strength: slowest decay mode of a spherical cell around one sink.
# With u = radius * concentration the radial equation is -u'' = lambda u.
cell_radius = (3 / (4 * np.pi * N_SINK)) ** (1 / 3)
n_rad = 200
dr = (cell_radius - R_SINK) / n_rad
radial = 2 * np.eye(n_rad) - np.eye(n_rad, k=1) - np.eye(n_rad, k=-1)
radial[-1, -2] = -2.0
radial[-1, -1] = 2.0 - 2 * dr / cell_radius          # zero flux at cell edge
sink_ratio = np.linalg.eigvals(radial / dr**2).real.min() / KAPPA
assert abs(sink_ratio - 1) < 0.02


# Analytic modes: cos(a x) in the clean zone, cos(b (HALF - x)) inside.
def matching(a):
    b = np.sqrt(a**2 - KAPPA + 0j)
    return (a * np.sin(a * ZONE) * np.cos(b * INNER)
            + b * np.sin(b * INNER) * np.cos(a * ZONE)).real


scan = np.linspace(0.01, 80 * np.pi / HALF, 8000)
values = matching(scan)
flips = np.where(values[1:] * values[:-1] < 0)[0]
wave = np.array([brentq(matching, scan[j], scan[j + 1]) for j in flips])
inner_wave = np.sqrt(wave**2 - KAPPA + 0j)
amp_zone = np.cos(inner_wave * INNER).real
amp_inner = np.cos(wave * ZONE)
int_zone = amp_zone * np.sin(wave * ZONE) / wave
int_all = int_zone + amp_inner * (np.sin(inner_wave * INNER)
                                  / inner_wave).real
norm = (amp_zone**2 * (ZONE / 2 + np.sin(2 * wave * ZONE) / (4 * wave))
        + amp_inner**2 * (INNER / 2 + np.sin(2 * inner_wave * INNER)
                          / (4 * inner_wave)).real)
decay = wave**2
zone_weight = int_zone * int_all / (norm * ZONE)
mean_weight = int_all**2 / (norm * HALF)
assert abs(zone_weight.sum() - 1) < 1e-3
assert abs(mean_weight.sum() - 1) < 1e-3

t_cross = E_SOL / (KB * np.log(S_PRE / C_START))
t_grid = np.linspace(T_END, t_cross, 8001)
s_grid = solubility(t_grid)
d_grid = diffusivity(t_grid)
g_grid = cumulative_trapezoid(d_grid, t_grid, initial=0.0)


def mode_integrals(rate):
    damping = np.exp(-np.outer(decay, g_grid) / rate)
    return ((damping[:, 1:] + damping[:, :-1]) / 2) @ np.diff(s_grid)


runs = {rate: cool(rate) for rate in RATES}
worst = 0.0
for rate, run in runs.items():
    parts = mode_integrals(rate)
    zone_exact = zone_weight @ parts + solubility(T_END)
    mean_exact = mean_weight @ parts + solubility(T_END)
    worst = max(worst, abs(run["zone"] / zone_exact - 1),
                abs(run["mean"] / mean_exact - 1))
    assert run["error"] < 1e-10          # metal is conserved
    assert run["lowest"] > -1e-12        # precipitate never dissolves
assert worst < 0.015
zones = [runs[rate]["zone"] for rate in RATES]
assert all(np.diff(zones) > 0)           # faster cooling leaves more metal
slow, fast = RATES[0], RATES[-1]
assert abs(runs[slow]["leak"]) > 1e-3    # old value in P update loses balance

# First-order convergence in the temperature step.
coarse = cool(slow, step=4 * STEP)["zone"]
middle = cool(slow, step=2 * STEP)["zone"]
order_ratio = (coarse - middle) / (middle - runs[slow]["zone"])
assert 1.7 < order_ratio < 2.3

# Memory of the starting contamination.
memory_slow = cool(slow, start=2 * C_START)["zone"] / runs[slow]["zone"]
memory_fast = cool(fast, start=2 * C_START)["zone"] / runs[fast]["zone"]
assert abs(memory_slow - 1) < 1e-3
assert abs(memory_fast - 2) < 0.1


# Slow limit: freeze-out temperature, local exponent and residue.
def freeze_out(rate):
    temp = brentq(lambda t: np.log(decay[0] * diffusivity(t) * KB * t**2
                                   / (rate * E_SOL)), T_END, t_cross)
    return temp, decay[0] * np.interp(temp, t_grid, g_grid) / rate


t_freeze, s_freeze = freeze_out(slow)
saddle = solubility(t_freeze) * gamma(1 + s_freeze) / s_freeze**s_freeze
lowest_mode = mode_integrals(slow)[0]
assert abs(saddle / lowest_mode - 1) < 0.05
slope = np.log(zones[1] / zones[0]) / np.log(RATES[1] / RATES[0])
slope_law = freeze_out(np.sqrt(RATES[0] * RATES[1]))[1]
assert abs(slope / slope_law - 1) < 0.05

# Fast limit: precipitated fraction to first order in 1/rate.
fast_law = (KAPPA * INNER / HALF / (fast * C_START)
            * np.trapezoid((C_START - s_grid) * d_grid, t_grid)
            if hasattr(np, "trapezoid") else
            KAPPA * INNER / HALF / (fast * C_START)
            * np.trapz((C_START - s_grid) * d_grid, t_grid))
assert abs(fast_law / runs[fast]["caught"] - 1) < 0.10

# Effects left out of the base model, sized with rough inputs.
ATOM_VOLUME, SURFACE_ENERGY = 0.038e-21, 1.0   # cm^3 per Fe, J/m^2
atoms = C_START * HALF / (INNER * N_SINK)
silicide = atoms * ATOM_VOLUME
silicide_radius = (3 * silicide / (4 * np.pi)) ** (1 / 3)
curvature = (2 * SURFACE_ENERGY * ATOM_VOLUME * 1e-6
             / (silicide_radius * 1e-2) / E_CHARGE)
growth = (1 + silicide / (4 * np.pi * R_SINK**3 / 3)) ** (1 / 3) - 1
BORON, PAIR_ENERGY, SITES = 1.0e15, 0.60, 5.0e22
pairing = {t: 4 * BORON / SITES * np.exp(PAIR_ENERGY / (KB * t))
           for t in (500.0, 300.0)}
HEAT_DIFFUSIVITY = 0.1                         # cm^2/s
wafer_dt = fast * HALF**2 / (2 * HEAT_DIFFUSIVITY)
t_low = np.linspace(300.0, T_END, 2001)
late = KAPPA * cumulative_trapezoid(diffusivity(t_low), t_low)[-1] / slow
neglected = {}
for rate in (0.1, 10.0):
    base = runs[rate]["zone"]
    curved = cool(rate, lowering=curvature)
    delayed = cool(rate, threshold=10.0)
    surface = cool(rate, surface_sink=True)
    for run in (curved, delayed, surface):
        assert run["error"] < 1e-9
    neglected[rate] = (curved["zone"] / base, delayed["zone"] / base,
                       surface["zone"] / base, surface["surface"])
    assert neglected[rate][0] > 1 and neglected[rate][2] < 1
assert abs(neglected[0.1][1] - 1) < 0.15 and neglected[10.0][1] > 1.02

print(f"solubility law: {S_PRE:.1e} cm^-3, {E_SOL:.2f} eV (rough)")
print(f"diffusivity law: {D_PRE:.1e} cm2/s, {E_MIG:.2f} eV (rough)")
print(f"starting iron: {C_START:.1e} cm^-3")
print(f"start, end temperature: {T_START:.0f}, {T_END:.0f} K")
print(f"wafer, clean zone: {2*HALF*1e4:.0f}, {ZONE*1e4:.0f} um")
print(f"sinks: {N_SINK:.1e} cm^-3, radius {R_SINK*1e7:.0f} nm")
print(f"cell width {H*1e4:.0f} um, temperature step {STEP:.1f} K")
print(f"sink strength kappa: {KAPPA:.4e} cm^-2")
print(f"capture length 1/sqrt(kappa): {1e4/np.sqrt(KAPPA):.1f} um")
print(f"spherical-cell decay / Ham value: {sink_ratio:.4f}")
print(f"saturation temperature: {t_cross:.1f} K = {t_cross-273.15:.1f} C")
print(f"D at saturation: {diffusivity(t_cross):.3e} cm2/s")
print(f"solubility at {T_END:.0f} K: {solubility(T_END):.2e} cm^-3")
print("rate K/s | time s | zone cm^-3 | inner cm^-3 | caught %")
for rate, run in runs.items():
    print(f"{rate:5.1f} | {(T_START-T_END)/rate:6.0f} | {run['zone']:.3e}"
          f" | {run['inner']:.3e} | {100*run['caught']:.3f}")
print("at 1 K/s: T K | S cm^-3 | zone cm^-3 | inner cm^-3")
for temp in (1100, 1000, 900, 800, 700):
    row = runs[1.0]["history"][round((T_START - temp) / STEP)]
    print(f"{temp} | {solubility(temp):.3e} | {row[:ZONE_CELLS].mean():.3e}"
          f" | {row[ZONE_CELLS:].mean():.3e}")
print(f"largest conservation error: {max(r['error'] for r in runs.values()):.1e}")
print(f"false balance with old C, 0.1 K/s: {100*runs[slow]['leak']:+.2f} %")
print(f"largest deviation from mode solution: {100*worst:.2f} %")
print(f"step-halving difference ratio: {order_ratio:.3f}")
print(f"lowest mode mu0: {decay[0]:.4e} cm^-2")
print(f"zone weight of lowest mode: {zone_weight[0]:.3f}")
print(f"freeze-out at 0.1 K/s: {t_freeze:.1f} K, s = {s_freeze:.3f}")
print(f"solubility at freeze-out: {solubility(t_freeze):.3e} cm^-3")
print(f"J0 estimate, quadrature: {saddle:.3e}, {lowest_mode:.3e} cm^-3")
print(f"exponent 0.1-0.3 K/s, run and law: {slope:.3f}, {slope_law:.3f}")
print(f"caught at 30 K/s, first-order law: {100*fast_law:.3f} %")
print(f"zone ratio, doubled iron, 0.1 K/s: {memory_slow:.5f}")
print(f"zone ratio, doubled iron, 30 K/s: {memory_fast:.4f}")
print(f"iron atoms per sink if all caught: {atoms:.0f}")
print(f"silicide radius {silicide_radius*1e7:.2f} nm, shift {curvature:.3f} eV")
print("zone factors: K/s | curvature | threshold 10 | surface sink")
for rate, row in neglected.items():
    print(f"{rate:.1f} | {row[0]:.3f} | {row[1]:.3f} | {row[2]:.4f}")
    print(f"  iron caught at surface: {100*row[3]:.2f} %")
print(f"sink radius growth: {100*growth:.2f} %")
print(f"FeB/Fe+ ratio at 500, 300 K: {pairing[500.0]:.3f}, {pairing[300.0]:.0f}")
print(f"surface-to-centre difference at 30 K/s: {wafer_dt:.2f} K")
print(f"capture exponent 500 to 300 K, 0.1 K/s: {late:.4f}")
print(f"slow residue factor for D halved: {2**slope:.1f}")
print("done: every assertion held")
```

It prints:

```
solubility law: 8.0e+25 cm^-3, 2.86 eV (rough)
diffusivity law: 1.0e-03 cm2/s, 0.66 eV (rough)
starting iron: 1.0e+13 cm^-3
start, end temperature: 1200, 500 K
wafer, clean zone: 720, 40 um
sinks: 1.0e+09 cm^-3, radius 20 nm
cell width 2 um, temperature step 0.2 K
sink strength kappa: 2.5133e+04 cm^-2
capture length 1/sqrt(kappa): 63.1 um
spherical-cell decay / Ham value: 1.0058
saturation temperature: 1117.1 K = 843.9 C
D at saturation: 1.053e-06 cm2/s
solubility at 500 K: 1.19e-03 cm^-3
rate K/s | time s | zone cm^-3 | inner cm^-3 | caught %
  0.1 |   7000 | 2.337e+09 | 9.608e+08 | 99.989
  0.3 |   2333 | 1.086e+11 | 4.508e+10 | 99.479
  1.0 |    700 | 2.335e+12 | 1.158e+12 | 87.114
  3.0 |    233 | 6.741e+12 | 4.506e+12 | 52.456
 10.0 |     70 | 9.256e+12 | 7.772e+12 | 20.628
 30.0 |     23 | 9.846e+12 | 9.176e+12 | 7.495
at 1 K/s: T K | S cm^-3 | zone cm^-3 | inner cm^-3
1100 | 6.305e+12 | 9.762e+12 | 9.296e+12
1000 | 3.085e+11 | 5.110e+12 | 3.283e+12
900 | 7.723e+09 | 3.122e+12 | 1.675e+12
800 | 7.689e+07 | 2.533e+12 | 1.282e+12
700 | 2.051e+05 | 2.373e+12 | 1.181e+12
largest conservation error: 7.7e-13
false balance with old C, 0.1 K/s: +3.69 %
largest deviation from mode solution: 0.57 %
step-halving difference ratio: 2.018
lowest mode mu0: 1.8348e+04 cm^-2
zone weight of lowest mode: 1.621
freeze-out at 0.1 K/s: 908.9 K, s = 3.558
solubility at freeze-out: 1.108e+10 cm^-3
J0 estimate, quadrature: 1.529e+09, 1.517e+09 cm^-3
exponent 0.1-0.3 K/s, run and law: 3.494, 3.526
caught at 30 K/s, first-order law: 7.835 %
zone ratio, doubled iron, 0.1 K/s: 1.00000
zone ratio, doubled iron, 30 K/s: 1.9892
iron atoms per sink if all caught: 11250
silicide radius 4.67 nm, shift 0.102 eV
zone factors: K/s | curvature | threshold 10 | surface sink
0.1 | 3.587 | 1.018 | 0.0250
  iron caught at surface: 19.87 %
10.0 | 1.029 | 1.037 | 0.2955
  iron caught at surface: 10.08 %
sink radius growth: 0.42 %
FeB/Fe+ ratio at 500, 300 K: 0.089, 961
surface-to-centre difference at 30 K/s: 0.19 K
capture exponent 500 to 300 K, 0.1 K/s: 0.0016
slow residue factor for D halved: 11.3
done: every assertion held
```
